\section*{Why Cubic Silicon Carbide Forms Twin Islands on Hexagonal Surfaces}

\section{Two places for a bilayer}

\textbf{Q.} I grow 3C-SiC on nearly on-axis 6H-SiC. Diffraction shows two cubic orientations, 60 degrees apart about the surface normal, and walls where their islands meet. The crystal is the same compound on both sides. Where does the choice come from?

\textbf{A.} From the way one silicon--carbon bilayer sits on the next. Take the silicon face and ideal tetrahedra with bond length $d$. Each surface Si has one free bond, pointing straight up, and the next C sits on it. That C has three more bonds, which rise by $d/3$ and reach sideways by
\begin{equation}
\sqrt{d^2-\left(\frac d3\right)^2}=\frac{2\sqrt2}{3}\,d=\frac{a}{\sqrt3},\qquad a=\sqrt{\frac83}\,d ,
\end{equation}
where $a$ is the in-plane period. The three Si atoms at their ends belong to a triangular lattice of period $a$, so the C lies under the centre of one of its triangles. A cell holds two triangles, one pointing each way, so the new Si lattice has two possible places.

Let $\mathbf a_1$ and $\mathbf a_2$ be lattice vectors 60 degrees apart, and let
\begin{equation}
\mathbf b=\frac{\mathbf a_1+\mathbf a_2}{3},\qquad |\mathbf b|=\frac{a}{\sqrt3}.
\end{equation}
The Si of bilayer $n$ has lateral position $p_n\mathbf b$. Since $3\mathbf b$ is a lattice vector, $p_n$ counts modulo 3; its three values are the usual letters A, B and C. The two places are
\begin{equation}
p_{n+1}=p_n+s_n,\qquad s_n=\pm1 .
\end{equation}
I call $s_n$ the turn. Cubic SiC repeats one turn for ever, as ABCABC or as ACBACB. The hexagonal polytype 6H has turns $+++---$, and 4H has $++--$.

\textbf{Q.} Surely one of the two places has better bonds?

\textbf{A.} Not among near neighbours. Every atom has four unlike neighbours at $d$ and twelve like neighbours at $a=1.633\,d$, whatever the turns. The first difference comes one shell further out. The C of bilayer $n$ lies at lateral position $p_{n-1}$, a height $d/3$ below its Si. Bilayers are $4d/3$ apart, so the Si of bilayer $n+1$ is higher than this C by $4d/3+d/3=5d/3$. Their lateral separation is
\begin{equation}
p_{n+1}-p_{n-1}=s_n+s_{n-1}.
\end{equation}
For opposite turns this is zero and the pair is $5d/3=1.667\,d$ apart. For equal turns it is $\pm2$, equivalent to $\mp1$, and the closest such pairs are at
\begin{equation}
d\sqrt{\frac{25}{9}+\frac89}=1.915\,d .
\end{equation}
The strong bonds are the same in number and length. Only weaker, longer-range interactions tell the turns apart.

\section{The rotation and the number of variants}

\textbf{Q.} Why does reversing all turns amount to a rotation by 60 degrees?

\textbf{A.} Rotate by 60 degrees. Then $\mathbf a_1\to\mathbf a_2$ and $\mathbf a_2\to\mathbf a_2-\mathbf a_1$, so
\begin{equation}
\mathbf b\to\frac{2\mathbf a_2-\mathbf a_1}{3}=-\mathbf b+\mathbf a_2 .
\end{equation}
Apart from a lattice vector, $\mathbf b$ has changed sign. Every turn changes sign with it, and ABC becomes ACB. A second rotation restores the sign, so the cubic stack has threefold symmetry about the normal. Rotations by 60 and 180 degrees differ by 120 degrees and therefore give the same twin. Heights are untouched, so both variants keep their silicon face up.

The count follows from symmetry. The point group of the hexagonal crystal, $6mm$, has 12 operations: six rotations and six vertical mirrors. The cubic stack keeps three of each. Two operations give the same film orientation when they differ by one that the film keeps, so the 12 fall into groups of 6 and
\begin{equation}
\text{number of variants}=\frac{12}{6}=2 .
\end{equation}

\textbf{Q.} So the surface is sixfold, the film is threefold, and the two variants are equally likely?

\textbf{A.} That is true of the crystal as a whole but not of one terrace. Rotating 6H by 60 degrees turns $+++---$ into $---+++$, which is the same crystal raised by three bilayers, half a cell. The sixfold operation is thus a screw: it carries a terrace to another terrace at a different height. A single ideal terrace has only threefold symmetry, and the bilayers beneath it can favour one variant.

The exact statement pairs terraces. A positive film on a terrace ending in $+++$ has the same energy as a negative film on one ending in $---$. If both kinds of terrace cover equal areas under equal conditions, the variants have equal shares on average.

\section{How strongly a terrace chooses}

\textbf{Q.} How large is the preference on one terrace?

\textbf{A.} A simple model gives each cell of a stack the energy
\begin{equation}
E=-\sum_i\left(J_1s_is_{i+1}+J_2s_is_{i+2}\right).
\end{equation}
I take $J_1=5$ and $J_2=-3$ meV per cell. These are rough values of the size expected for SiC, not a fit. Let the last turn of the surface be $u$ and the one before it $v$. A new turn $t$ adds $-t(J_1u+J_2v)$. Reversing, $t=-u$, therefore costs more than continuing, $t=u$, by
\begin{equation}
\Delta=2u(J_1u+J_2v)=2(J_1+J_2uv),
\end{equation}
because $u^2=1$. After two equal turns $\Delta=2(5-3)=4$ meV per cell. Just after a reversal $uv=-1$ and $\Delta=2(5+3)=16$ meV. Both are positive because $J_1>|J_2|$, so in this model an added bilayer prefers to repeat the last turn. This inequality is an assumption: first-principles estimates for SiC fall on both sides of it. With $J_1=2.3$ and $J_2=-3.5$ meV, $\Delta=-2.4$ meV after two equal turns, and growth that follows the preference gives $++--$, which is 4H, not a cubic film. The shares below hold only for $J_1>|J_2|$. If every later bilayer follows this preference, the island keeps its first turn and grows as one cubic variant.

\textbf{Q.} But bulk SiC prefers hexagonal polytypes. Does your model deny that?

\textbf{A.} No. Averaging the products of turns over one period gives the bulk energies per bilayer cell:
\begin{align}
e_{3C}&=-J_1-J_2=-2\ \text{meV},\\
e_{6H}&=-\frac{J_1}{3}+\frac{J_2}{3}=-2.67\ \text{meV},\\
e_{4H}&=J_2=-3\ \text{meV}.
\end{align}
In 6H, four of six adjacent pairs are equal and two opposite, giving a mean product of $1/3$; at distance two the counts are exchanged. In 4H the means are 0 and $-1$. The model's bulk prefers 4H, yet its surface continues the cubic stack. A bulk turn interacts with turns above and below it, whereas a new bilayer feels only those already frozen below. Growth one bilayer at a time need not find the lowest bulk energy.

\textbf{Q.} Four millielectronvolts is tiny at growth temperature. Is the choice then random?

\textbf{A.} That depends on the size of the nucleus. Its in-plane bonds force all $N$ cells into the same place, so the preferences add to $N\Delta$. Suppose the two kinds of nucleus form with equal prefactors and in the Boltzmann ratio of their energies. On a terrace ending in equal turns, the share that continues the last turn is
\begin{equation}
P=\frac{1}{1+\exp(-N\Delta/kT)},\qquad \Delta=2(J_1+J_2).
\end{equation}
At 1800 K, $kT=155.1$ meV. For $N=10$ the bias is 40 meV, the exponent is $-0.26$, and $P=0.56$: both variants appear on one terrace. For $N=406$ the bias is 1624 meV, the exponent is $-10.5$, and the minority share is $2.8\times10^{-5}$. The crossover, $N\Delta=kT$, lies near 39 cells. Both sizes are compact triangles, with 4 and 28 cells on a side. The larger one is an illustration with limits. As a critical nucleus its barrier is about 38 times the edge energy per edge cell: $37\,kT$ for 150 meV and $123\,kT$ for 500 meV, so it forms only if edges are cheap. The driving force per cell is then not large against $\Delta$, and the two barriers differ by more than $N\Delta$: about 2.2 eV instead of 1.6 eV for 150 meV.

\textbf{Q.} If small nuclei choose almost at random, why doesn't the next bilayer on the island do so too?

\textbf{A.} It would, if it also nucleated with 10 cells. The same $\Delta$ acts on a thick cubic island as on a terrace ending in equal turns. A minority share of 0.436 per bilayer of 0.2517 nm would give about $1.7\times10^3$ reversals per micrometre. This overstates the number somewhat, since a second reversal straight after the first is resisted by 16 meV instead of 4; allowing for it gives about $1.5\times10^3$, so such a film would still be heavily faulted. With 406 cells per nucleus the estimate is 0.11 reversals per micrometre.

A well-ordered cubic film with comparable shares of both variants on a single terrace therefore needs, in this model, small nuclei at the start and, later, either large nuclei or bilayers that advance from existing steps without nucleating. A burst at high supersaturation followed by gentler growth would do this. If nuclei are large from the start, each terrace selects its own variant, and both appear because terraces of both kinds are present.

\section{Why a wall remains}

\textbf{Q.} When two islands touch, why can't they shift slightly and join?

\textbf{A.} Let both start from the same bilayer, with $p_0=0$. The positive island has $p_n=n$ and the negative one $p_n=-n$. Allow one island a rigid lateral shift $t\mathbf b$. Bilayer $n$ matches only if
\begin{equation}
2n+t\equiv0\pmod 3 .
\end{equation}
If bilayers $n$ and $n+1$ both matched, subtraction would give $2\equiv0\pmod3$, which is false. At most one bilayer in three can match. Adding a lattice vector to the shift changes nothing, and a shift that is not a whole multiple of $\mathbf b$ plus a lattice vector matches no bilayer. A shift merely changes which bilayer fits.

For a cubic lattice constant of 0.436 nm, $a=0.3083$ nm and $|\mathbf b|=0.178$ nm. The mismatches in successive bilayers are 0, 0.178, 0.178 and 0 nm. Such a wall is called a double-positioning boundary. Two islands of the same variant on the same terrace have identical $p_n$ and, if strained to fit the substrate, join without a wall.

\textbf{Q.} Every third bilayer does match. Is it free of faults?

\textbf{A.} Its silicon matches, but its carbon does not. Carbon in bilayer $n$ sits at $p_{n-1}$. Bilayer 0 is the shared starting bilayer, so the first matching bilayer within the film is $n=3$. There both islands have Si at 0, while their C atoms lie at $2\equiv-1$ and $-2\equiv+1$. At $n=4$ the carbon positions agree and the silicon positions differ. At $n=5$ the islands have exchanged the Si and C positions. All three bilayers are disturbed.

To count the damage, I joined half of each ideal crystal at a flat vertical cut, without letting atoms relax. An atom is called faulty if its number of unlike neighbours within $1.05d$ is not four, or if it has an unlike neighbour closer than $0.95d$, or has a like neighbour within $1.05d$. The cut was placed at 24 positions for each of two directions. With its normal along $\mathbf a_1$, it has 19.8 faulty atoms per nm$^2$ at every position tried. With its normal perpendicular to $\mathbf a_1$, it has 25.8 to 34.4. Joining equal variants gives none. Relaxation can rebond some atoms, so these are not counts of dangling bonds in a real wall.

\textbf{Q.} Must the wall run up to the film surface?

\textbf{A.} No. One island can grow over the other. If it does so from a bilayer whose silicon positions match, the boundary turns horizontal and becomes a plane where the turn reverses, with four proper bonds at every atom. Relative to unbroken 3C, one adjacent pair of turns and two pairs at distance two change sign. The model energy changes by
\begin{equation}
2J_1+4J_2=10-12=-2\ \text{meV per cell}.
\end{equation}
The negative sign reflects the bulk preference for hexagonal stacking with these couplings. Such a coherent twin plane breaks no bonds, unlike the unrelaxed vertical cut, so overgrowth can end a wall.

\section{Steps and boundary length}

\textbf{Q.} My islands cross steps. Do equal variants from different terraces still join?

\textbf{A.} Only if the step keeps the count. Let it be $m$ bilayers high, and let the film have turn $\sigma$. Across the step the substrate position advances by the sum of its turns, while the film on the lower terrace advances by $\sigma m$. Equal variants match when
\begin{equation}
\sum_{\rm step}s_i-\sigma m\equiv0\pmod3 .
\end{equation}
For a half-cell 6H step between terraces ending in $+++$ and $---$, the sum is $\pm3$ and $m=3$, so both variants match. For a half-cell 4H step with turns $--$, the negative film gives $-2+2=0$, but the positive film gives $-2-2=-4$, a mismatch of 0.178 nm. That mismatch is the same in every bilayer, so it is a displacement between equal orientations, not a twin boundary.

\textbf{Q.} How much boundary should I expect per area?

\textbf{A.} Let nuclei of density $n$ be scattered at random, start together and grow at equal speed in all directions. Islands meet where the two nearest nuclei are equally distant. Consider points whose nearest distance is $r$ and whose second distance exceeds it by less than a small $\delta$. If the directions to these nuclei differ by $\theta$, moving across the wall changes the difference of distances at rate $2\sin(\theta/2)$. The strip with difference below $\delta$, counting both sides, therefore has width $\delta/\sin(\theta/2)$. Weighting each point by $\sin(\theta/2)/\delta$ turns strip area into wall length.

The nearest nucleus lies in $dr$ with probability $2\pi nr\,e^{-\pi nr^2}dr$, and the second lies in the next $\delta$ with probability $2\pi nr\,\delta$. The mean of $\sin(\theta/2)$ over a full circle is $2/\pi$. The contact length per area is
\begin{align}
L&=\frac2\pi\int_0^\infty(2\pi nr)^2e^{-\pi nr^2}\,dr\\
&=8\pi n^2\,\frac{1}{4\pi n^{3/2}}=2\sqrt n .
\end{align}
On one terrace, neighbours differ with probability $P(1-P)+(1-P)P$, so
\begin{equation}
L_{\rm wall}=4\sqrt n\,P(1-P).
\end{equation}
For $n=1\ \mu\mathrm m^{-2}$ and $N=10$, the fraction is $2(0.564)(0.436)=0.492$ and the length is $0.98\ \mu$m per $\mu$m$^2$, or $9.8\times10^3$ cm per cm$^2$. For $N=406$ the fraction on one terrace is only $5.7\times10^{-5}$.

\textbf{Q.} So large nuclei would rid me of the walls?

\textbf{A.} Not on a wafer with half-cell steps. A half-cell 6H step is 0.755 nm high, so a miscut of 0.05 degrees gives terraces $0.755/\tan0.05^\circ=865$ nm wide. I placed random nuclei on alternating terraces of this width, at the same density, in eight periodic squares, and constructed the cells of points nearest to each nucleus. The expected wall fraction was 0.50 for $N=10$ and 0.49 for $N=406$, the latter with a sampling scatter of about 0.003. In the second case nearly all nuclei follow their terrace, but neighbours often stand on terraces of opposite kind. With terraces much wider than the island spacing, most neighbours would share a terrace and the fraction for large nuclei would fall.

Where many nuclei form, one variant alone requires more: in this model, terraces that all have the same last turn, and nuclei with $N\Delta\gg kT$ from the start. On terraces ending just after a reversal, 105 cells already give a minority share of $2\times10^{-5}$. A region covered from a single nucleus has one variant whatever its size. Whole-cell 6H steps allow this. Their turns sum to zero and their height is six bilayers, so equal variants also match across them.

\section{What the model leaves out}

\textbf{Q.} Which of these numbers should I trust for a real wafer?

\textbf{A.} The count of two variants and the one-in-three match rest on geometry. The shares rest on small energies, and even the sign of $J_1+J_2$ is not settled for real SiC. Adding a coupling $J_3=-0.5$ meV between turns three apart lowers $\Delta$ on a terrace ending in three equal turns from 4 to 3 meV. The minority share rises from 0.436 to 0.452 for $N=10$, and from $2.8\times10^{-5}$ to $3.9\times10^{-4}$ for $N=406$.

The edges of the two nuclei may also differ in energy. A triangle with $m$ cells on a side has $3(m-1)$ edge cells: 9 and 81 here. A trial difference of 5 meV per edge cell, of either sign, amounts to 45 or 405 meV. The share against the last turn then runs from 0.37 to 0.51 for $N=10$, and from $2\times10^{-6}$ to $4\times10^{-4}$ for $N=406$. A small nucleus can thus even favour reversal. These effects change sign with the terrace, so the equal average over equal areas of both kinds survives them.

The temperature, miscut and nucleus density are round choices, and the density depends strongly on surface preparation and supersaturation. At fixed $P$ on one terrace, a density 100 times lower gives a wall length 10 times smaller. Real islands do not all start together, and overgrowth removes walls as the film thickens, so the computed length describes first contact and not the surface of a thick device layer. I have not computed how far overgrowth lowers it. Finally, a misfit of 0.1 percent, if fully relaxed, shifts the film against the substrate by one in-plane period every $0.3083/0.001=308$ nm, and dislocations take up this shift. The distance is less than the island spacing of about 1 $\mu$m, so relaxed islands of equal variant need not join perfectly.
